# Radiative diffusion and the Rosseland conductivity in an optically thick medium: verification in Python

```python
"""Radiative diffusion in an optically thick medium of constant index n.

Result under test: far from walls the radiative heat flux is
    q = -k_R dT/dz,   k_R = 16 n^2 sigma T^3 / (3 beta_R),
where 1/beta_R is the mean of 1/beta weighted with dB/dT (Rosseland mean).
Symbols: T temperature, sigma Stefan-Boltzmann constant, B Planck intensity,
beta extinction coefficient (1/m), albedo = scattering/extinction,
g mean cosine of scattering, x = wavenumber of a temperature wave / beta.
Conditions also tested: g = 0, thermalisation by absorption, and thickness
in every band that carries weight. All wavelengths are vacuum wavelengths.
"""
import numpy as np
from scipy import sparse
from scipy.constants import h, hbar, c, k as kB, sigma, g as gravity
from scipy.integrate import quad
from scipy.sparse.linalg import spsolve
from scipy.special import expn

# Example: rough values for a dark iron-rich glass melt standing in a covered
# channel, without throughflow
n_index = 1.6
T_hot, T_cold, T_mid = 1550.0, 1450.0, 1500.0
depth = 0.20
edges = (2.8e-6, 4.5e-6)
betas = (300.0, 600.0, 10000.0)
k_cond = 1.5


# ---------- equilibrium intensity in the medium from an explicit mode sum
def mode_sum_intensity(index, T):
    box = 12 * hbar * c / (kB * T)
    m = np.arange(-60, 61, dtype=float)
    radius = np.sqrt(m[:, None, None]**2 + m[None, :, None]**2
                     + m[None, None, :]**2).ravel()
    radius = radius[radius > 0]
    y = 2 * np.pi * radius * hbar * c / (index * box * kB * T)
    energy_density = 2 * kB * T * np.sum(y / np.expm1(y)) / box**3
    return energy_density * (c / index) / (4 * np.pi)


mode_ratios = []
for index in (1.0, n_index):
    expected = index**2 * sigma * T_mid**4 / np.pi
    mode_ratios.append(mode_sum_intensity(index, T_mid) / expected)
    # the finite box leaves an error of about 0.2 percent
    assert abs(mode_ratios[-1] - 1) < 5e-3


# ---------- temperature wave: discrete ordinates in real space, beta = 1
def wave_flux_numeric(x, albedo, g, cells=120, angles=16):
    """Flux amplitude divided by the diffusion law with plain extinction."""
    mu, w = np.polynomial.legendre.leggauss(angles)
    order = np.arange(12)
    P = np.polynomial.legendre.legvander(mu, 11)
    phase = (P * (2 * order + 1) * float(g)**order) @ P.T
    gain = 0.5 * albedo * phase * w[None, :]
    step = 2 * np.pi / (x * cells)
    z = step * np.arange(cells)
    one = sparse.eye(cells)
    nxt = sparse.eye(cells, k=1) + sparse.eye(cells, k=1 - cells)
    slope, mean = (nxt - one) / step, (nxt + one) / 2
    matrix = (sparse.kron(slope, sparse.diags(mu))
              + sparse.kron(mean, sparse.csr_matrix(np.eye(angles) - gain)))
    source = (1 - albedo) * np.kron(mean @ np.cos(x * z), np.ones(angles))
    intensity = spsolve(matrix.tocsc(), source).reshape(cells, angles)
    flux = 2 * np.pi * intensity @ (w * mu)
    amplitude = 2 / cells * np.sum(flux * np.sin(x * z))
    return amplitude / (4 * np.pi * x / 3)


def wave_flux_formula(x, albedo):
    A = np.arctan(x) / x
    return 3 * (1 - albedo) * (1 - A) / (x**2 * (1 - albedo * A))


wave_rows = []
for x, albedo in ((0.1, 0.0), (0.5, 0.0), (0.1, 0.9), (0.1, 0.9999)):
    numeric = wave_flux_numeric(x, albedo, 0.0)
    formula = wave_flux_formula(x, albedo)
    # second-order differencing leaves a relative error near 3e-4
    assert abs(numeric / formula - 1) < 1e-3
    wave_rows.append((x, albedo, numeric, formula))
assert wave_rows[3][2] < 0.1   # thick but not thermalised: the law fails
strong_limit = 1 / (1 + 0.1**2 / (3 * (1 - 0.9999)))
assert abs(wave_rows[3][2] / strong_limit - 1) < 0.02
assert abs(wave_flux_numeric(0.3, 0.0, 0.0) - (1 - 0.6 * 0.3**2)) < 5e-3

x_a, albedo_a, g_a = 0.05, 0.5, 0.6
aniso_numeric = wave_flux_numeric(x_a, albedo_a, g_a)
aniso_law = 1 / (1 - albedo_a * g_a)
# the finite wavenumber itself changes the flux by about 0.35 percent
assert abs(aniso_numeric / aniso_law - 1) < 6e-3

# the E3 kernel used for slabs must give the same wave response
for x in (0.1, 0.5):
    kernel = 3 * quad(lambda t: expn(3, t) * np.cos(x * t), 0, 40,
                      limit=200)[0]
    assert abs(kernel - wave_flux_numeric(x, 0.0, 0.0)) < 1e-3


# ---------- band intensities, band weights and Rosseland conductivity
def cumulative(T, wavelength):
    """Fractions of B and of dB/dT below a wavelength."""
    z = h * c / (wavelength * kB * np.asarray(T, dtype=float))
    F = sum(np.exp(-m * z) / m * (z**3 + 3 * z**2 / m + 6 * z / m**2
                                  + 6 / m**3) for m in range(1, 41))
    F = 15 / np.pi**4 * F
    return F, F + 15 / (4 * np.pi**4) * z**4 / np.expm1(z)


def band_fractions(T, cuts):
    T = np.asarray(T, dtype=float)
    pairs = [cumulative(T, cut) for cut in cuts]
    zero, one = np.zeros_like(T), np.ones_like(T)
    F = np.array([zero] + [p[0] for p in pairs] + [one])
    W = np.array([zero] + [p[1] for p in pairs] + [one])
    return np.diff(F, axis=0), np.diff(W, axis=0)


def rosseland_beta(T, cuts, coefficients):
    weights = band_fractions(T, cuts)[1]
    return 1 / sum(w / b for w, b in zip(weights, coefficients))


def conductivity(T, cuts=edges, coefficients=betas):
    beta_R = rosseland_beta(T, cuts, coefficients)
    return 16 * n_index**2 * sigma * T**3 / (3 * beta_R)


def direct_conductivity(T, index_of_wavelength):
    """Spectral diffusion fluxes summed by quadrature of Planck's law."""
    def planck(nu, temp):
        return 2 * h * nu**3 / c**2 / np.expm1(h * nu / (kB * temp))

    unit = kB * T / h
    limits = [60.0] + [c / (e * unit) for e in edges] + [1e-5]
    total = 0.0
    for i, beta in enumerate(betas):
        def integrand(y):
            nu = y * unit
            dB = (planck(nu, T + 0.5) - planck(nu, T - 0.5)) / 1.0
            return index_of_wavelength(c / nu)**2 * dB * unit / beta
        total += quad(integrand, limits[i + 1], limits[i], limit=200)[0]
    return 4 * np.pi / 3 * total


k_mid = float(conductivity(T_mid))
k_direct = direct_conductivity(T_mid, lambda lam: n_index)
assert abs(k_direct / k_mid - 1) < 1e-5
weights = band_fractions(T_mid, edges)[1]
beta_R = float(rosseland_beta(T_mid, edges, betas))
carried = np.array([w / b for w, b in zip(weights, betas)]) * beta_R
plain_mean = float(np.dot(weights, betas))


# ---------- slab with conduction and full spectral transfer, black walls
def slab(length, cells, cuts, coefficients):
    """Return total flux and mid-slab radiative flux, dT/dz and T."""
    step = length / cells
    offset = np.abs(np.subtract.outer(np.arange(cells), np.arange(cells)))
    kernels = []
    for beta in coefficients:
        m = np.arange(1, cells)
        row = np.empty(cells)
        row[0] = 2 * (1 / 3 - expn(4, beta * step / 2))
        row[1:] = (expn(4, (m - 0.5) * beta * step)
                   - expn(4, (m + 0.5) * beta * step))
        kernels.append((row / beta)[offset])
    D = (np.eye(cells, cells + 1, 1) - np.eye(cells, cells + 1)) / step
    T = np.linspace(T_hot, T_cold, cells + 1)
    Q = 0.0
    for _ in range(12):
        F, W = band_fractions(T, cuts)
        I = n_index**2 * sigma * T**4 / np.pi * F
        dI = 4 * n_index**2 * sigma * T**3 / np.pi * W
        q_rad = -2 * np.pi * sum(K @ (D @ i) for K, i in zip(kernels, I))
        residual = q_rad - k_cond * (D @ T) - Q
        if np.max(np.abs(residual)) < 1e-6:
            break
        jac = -k_cond * D - 2 * np.pi * sum(
            K @ (D * d[None, :]) for K, d in zip(kernels, dI))
        system = np.hstack([jac[:, 1:-1], -np.ones((cells, 1))])
        change = np.linalg.solve(system, -residual)
        T[1:-1] += change[:-1]
        Q += change[-1]
    assert np.max(np.abs(residual)) < 1e-5
    return Q, q_rad[cells // 2], (D @ T)[cells // 2], T[cells // 2:][:2].mean()


def diffusion_flux(length, cuts, coefficients):
    radiative = quad(lambda T: float(conductivity(T, cuts, coefficients)),
                     T_cold, T_hot)[0]
    return (k_cond * (T_hot - T_cold) + radiative) / length


Q_diff = diffusion_flux(depth, edges, betas)
Q_full, q_rad_mid, slope_mid, T_centre = slab(depth, 201, edges, betas)
Q_fine = slab(depth, 401, edges, betas)[0]
assert abs(Q_fine / Q_full - 1) < 1e-3
local_ratio = q_rad_mid / (-float(conductivity(T_centre)) * slope_mid)
assert abs(local_ratio - 1) < 1e-3
wall_error = 1 - Q_full / Q_diff
Q_double = slab(2 * depth, 401, edges, betas)[0]
wall_error_double = 1 - Q_double / diffusion_flux(2 * depth, edges, betas)
assert 0 < wall_error < 0.06
assert abs(wall_error / wall_error_double - 2) < 0.2

# a narrow transparent band spoils the law although beta_R*depth is large
leaky_edges, leaky_betas = (1.0e-6, 4.5e-6), (5.0, 400.0, 10000.0)
leaky_depth = float(rosseland_beta(T_mid, leaky_edges, leaky_betas)) * depth
leaky_full = slab(depth, 201, leaky_edges, leaky_betas)[0]
leaky_ratio = leaky_full / diffusion_flux(depth, leaky_edges, leaky_betas)
assert leaky_depth > 10 and leaky_ratio < 0.8

# ---------- sizes of neglected effects
gradient = (T_hot - T_cold) / depth
higher_gradient = 3.6 * (gradient / (betas[0] * T_mid))**2
index_slope = 0.02   # fall of n per micrometre, rough


def dispersive_index(lam):
    microns = min(max(lam * 1e6, 1.0), 4.5)
    return n_index - index_slope * (microns - 1.0)


dispersion_change = direct_conductivity(T_mid, dispersive_index) / k_mid - 1
dn_dT = 1e-5         # assumed; expansion alone would give about 4e-5
thermal_index_change = 2 * dn_dT * (T_hot - T_cold) / n_index
absorptive_index = betas[2] * 10e-6 / (4 * np.pi)

# slow convection between rigid plates, driven by a horizontal gradient
density, heat_capacity, expansion = 2500.0, 1200.0, 6e-5
viscosity, horizontal_gradient = 50.0, 20.0
points = 801
height = np.linspace(-0.5, 0.5, points)
dy = height[1] - height[0]
second = (np.eye(points - 2, k=1) - 2 * np.eye(points - 2)
          + np.eye(points - 2, k=-1)) / dy**2
velocity = np.zeros(points)
velocity[1:-1] = np.linalg.solve(second, height[1:-1])
stream = np.cumsum(velocity) * dy
assert abs(stream[-1]) < 1e-8
assert abs(384 * np.max(np.abs(stream)) - 1) < 1e-3
speed_scale = (density * gravity * expansion * horizontal_gradient
               * depth**3 / viscosity)
peak_speed = speed_scale * np.max(np.abs(velocity))
convective_flux = (density * heat_capacity * horizontal_gradient
                   * speed_scale * depth / 384)

# ---------- output
print(f"Index n: {n_index:.2f}; depth: {depth*100:.0f} cm")
print(f"Lid, middle, floor: {T_hot:.0f}, {T_mid:.0f}, {T_cold:.0f} K")
print("Band edges:", ", ".join(f"{e*1e6:.1f}" for e in edges), "um")
print("Band absorption:", ", ".join(f"{b/100:.0f}" for b in betas), "1/cm")
print("Band optical depths:", ", ".join(f"{b*depth:.0f}" for b in betas))
print("Mode sum / n^2 sigma T^4/pi, n=1 and n=1.6:",
      ", ".join(f"{r:.4f}" for r in mode_ratios))
print("Wave test: flux / diffusion flux")
for x, albedo, numeric, formula in wave_rows:
    print(f"  x={x:.1f} albedo={albedo:.4f}: numeric {numeric:.4f},"
          f" formula {formula:.4f}")
print(f"Anisotropic case: x={x_a}, albedo={albedo_a}, g={g_a}")
print(f"  flux / plain-beta law: {aniso_numeric:.4f}")
print(f"  predicted 1/(1-albedo*g): {aniso_law:.4f}")
print("dB/dT weights at 1500 K:", ", ".join(f"{w:.4f}" for w in weights))
print("Shares of radiative flux:", ", ".join(f"{s:.4f}" for s in carried))
print(f"Rosseland mean: {beta_R/100:.3f} 1/cm")
print(f"Arithmetic mean, same weights: {plain_mean/100:.2f} 1/cm")
print(f"Rosseland optical depth: {beta_R*depth:.1f}")
print(f"16 n^2 sigma T^3 at 1500 K: "
      f"{16*n_index**2*sigma*T_mid**3:.1f} W/(m^2 K)")
for T in (T_cold, T_mid, T_hot):
    print(f"k_R at {T:.0f} K: {float(conductivity(T)):.3f} W/(m K)")
print(f"k_R at 1500 K by Planck quadrature: {k_direct:.3f} W/(m K)")
print(f"Ordinary conductivity (rough input): {k_cond:.2f} W/(m K)")
print(f"Ordinary conductivity / k_R: {k_cond/k_mid:.3f}")
print(f"Mean gradient: {gradient/100:.2f} K/cm")
print(f"Radiative flux k_R(1500 K)*gradient: {k_mid*gradient:.0f} W/m^2")
print(f"Total flux, diffusion: {Q_diff:.0f} W/m^2")
print(f"Total flux, full transfer, on this grid: {Q_full:.0f} W/m^2")
print(f"Mid-slab radiative flux / local law: {local_ratio:.5f}")
print(f"Wall-layer error at 20 cm, on this grid: {100*wall_error:.2f} %")
print(f"Wall-layer error at 40 cm, on this grid: {100*wall_error_double:.2f} %")
print("Leaky case edges:", ", ".join(f"{e*1e6:.1f}" for e in leaky_edges),
      "um; absorption:", ", ".join(f"{b/100:.2f}" for b in leaky_betas),
      "1/cm")
print(f"Leaky case Rosseland optical depth: {leaky_depth:.1f}")
print(f"Leaky case clear-band depth: {leaky_betas[0]*depth:.1f}")
print(f"Leaky case full / diffusion flux: {leaky_ratio:.3f}")
print(f"Higher-gradient correction (grey, linear T, 3 1/cm): {higher_gradient:.1e}")
print(f"Assumed fall of n: {index_slope:.2f} per um from 1 to 4.5 um")
print(f"Change of k_R by dispersion: {100*dispersion_change:.2f} %")
print(f"Assumed |dn/dT|: {dn_dT:.0e} 1/K")
print(f"Change of n^2 across melt: {100*thermal_index_change:.3f} %")
print(f"Absorptive index at 10 um from assumed absorption (real silicates: order one): {absorptive_index:.4f}")
print(f"Density: {density:.0f} kg/m^3; heat: {heat_capacity:.0f} J/(kg K)")
print(f"Expansion: {expansion:.0e} 1/K; viscosity: {viscosity:.0f} Pa s")
print(f"Horizontal gradient: {horizontal_gradient/100:.2f} K/cm")
print(f"Convection speed: {peak_speed*1e6:.1f} um/s")
print(f"Convective flux change (rigid plates): {convective_flux:.0f} W/m^2")
print(f"Convective change / total flux: {100*convective_flux/Q_diff:.1f} %")
print("no test failed")
```

Printed output:

```
Index n: 1.60; depth: 20 cm
Lid, middle, floor: 1550, 1500, 1450 K
Band edges: 2.8, 4.5 um
Band absorption: 3, 6, 100 1/cm
Band optical depths: 60, 120, 2000
Mode sum / n^2 sigma T^4/pi, n=1 and n=1.6: 0.9984, 0.9996
Wave test: flux / diffusion flux
  x=0.1 albedo=0.0000: numeric 0.9943, formula 0.9940
  x=0.5 albedo=0.0000: numeric 0.8726, formula 0.8725
  x=0.1 albedo=0.9000: numeric 0.9655, formula 0.9653
  x=0.1 albedo=0.9999: numeric 0.0291, formula 0.0291
Anisotropic case: x=0.05, albedo=0.5, g=0.6
  flux / plain-beta law: 1.4239
  predicted 1/(1-albedo*g): 1.4286
dB/dT weights at 1500 K: 0.6942, 0.2057, 0.1001
Shares of radiative flux: 0.8677, 0.1285, 0.0038
Rosseland mean: 3.750 1/cm
Arithmetic mean, same weights: 13.32 1/cm
Rosseland optical depth: 75.0
16 n^2 sigma T^3 at 1500 K: 7838.7 W/(m^2 K)
k_R at 1450 K: 6.175 W/(m K)
k_R at 1500 K: 6.969 W/(m K)
k_R at 1550 K: 7.823 W/(m K)
k_R at 1500 K by Planck quadrature: 6.969 W/(m K)
Ordinary conductivity (rough input): 1.50 W/(m K)
Ordinary conductivity / k_R: 0.215
Mean gradient: 5.00 K/cm
Radiative flux k_R(1500 K)*gradient: 3484 W/m^2
Total flux, diffusion: 4239 W/m^2
Total flux, full transfer, on this grid: 4186 W/m^2
Mid-slab radiative flux / local law: 1.00000
Wall-layer error at 20 cm, on this grid: 1.26 %
Wall-layer error at 40 cm, on this grid: 0.63 %
Leaky case edges: 1.0, 4.5 um; absorption: 0.05, 4.00, 100.00 1/cm
Leaky case Rosseland optical depth: 21.8
Leaky case clear-band depth: 1.0
Leaky case full / diffusion flux: 0.605
Higher-gradient correction (grey, linear T, 3 1/cm): 4.4e-06
Assumed fall of n: 0.02 per um from 1 to 4.5 um
Change of k_R by dispersion: -2.55 %
Assumed |dn/dT|: 1e-05 1/K
Change of n^2 across melt: 0.125 %
Absorptive index at 10 um from assumed absorption (real silicates: order one): 0.0080
Density: 2500 kg/m^3; heat: 1200 J/(kg K)
Expansion: 6e-05 1/K; viscosity: 50 Pa s
Horizontal gradient: 0.20 K/cm
Convection speed: 37.7 um/s
Convective flux change (rigid plates): 147 W/m^2
Convective change / total flux: 3.5 %
no test failed
```
